\section*{Partial-Hessian vibrations as an infinite-mass limit, with interlacing bounds, part 2}

Freezing substrate atoms in a vibrational calculation is the limit of infinite frozen masses. The question now is how far the result lies from the true spectrum at finite masses.

Displacements $x$ from a stationary point have the harmonic energy $\tfrac12x^{T}Hx$, with Hessian $H$. The diagonal mass matrix $M(\mu)$ has blocks $M_A$ and $\mu M_F$. Modes obey $Hx=\lambda M(\mu)x$ with $\lambda=\omega^2$, or $D(\mu)y=\lambda y$ with $y=M(\mu)^{1/2}x$. Here $D_{PQ}=M_P^{-1/2}H_{PQ}M_Q^{-1/2}$, where $P$ and $Q$ stand for $A$ or $F$. The orthonormal eigenvectors of $D_{AA}$ are $u_k$, with eigenvalues $\nu_k$.

For an active atom $m$ bound by a spring $k$ to one substrate atom of mass $\mu M$, the vibration has
\begin{equation}
\lambda=\frac{k}{m}\left(1+\frac{m}{\mu M}\right)=\frac{k}{m}+\frac{1}{\mu}\frac{k}{M}.
\label{eq:pair}
\end{equation}
Freezing the substrate atom leaves $k/m$. In a second two-coordinate example, with energy $x_1x_2$, $x_2$ is frozen.

Let a symmetric $N\times N$ matrix $X$ have ascending eigenvalues $\xi_k$. With $W$ running over subspaces,
\begin{equation}
\xi_k=\min_{\dim W=k}\ \max_{y\in W,\,|y|=1}y^{T}Xy
=\max_{\dim W=N-k+1}\ \min_{y\in W,\,|y|=1}y^{T}Xy ,
\label{eq:cf}
\end{equation}
If $Z$ is symmetric with ascending eigenvalues $\zeta_k$, and $b_-\le y^{T}(X-Z)y\le b_+$ for all unit vectors $y$, then
\begin{equation}
\zeta_k+b_-\le\xi_k\le\zeta_k+b_+ ,
\label{eq:weyl}
\end{equation}

At large $\mu$, the mode that tends to a nonzero $\nu_k$ different from all other $\nu$ has
\begin{equation}
\lambda=\nu_k+\frac{|D_{FA}u_k|^2}{\mu\,\nu_k}+O(\mu^{-2}),
\label{eq:slope}
\end{equation}
The frozen atoms recoil by
\begin{equation}
x_F=(\lambda\mu M_F-H_{FF})^{-1}H_{FA}x_A\simeq\frac{1}{\mu\lambda}M_F^{-1}H_{FA}x_A .
\label{eq:recoil}
\end{equation}
The second form holds at large $\mu$.

A common translation $t$ of all atoms obeys $Ht=0$, whose active rows read
\begin{equation}
H_{AA}t_A=-H_{AF}t_F .
\label{eq:broken}
\end{equation}
The right side is the restoring force constant from the frozen atoms.

If $H_{AA}$ is invertible, $f$ soft modes have $\lambda\to0$, and their $\mu\lambda$ tend to the eigenvalues of $M_F^{-1/2}SM_F^{-1/2}$, with
\begin{equation}
S=H_{FF}-H_{FA}H_{AA}^{-1}H_{AF}.
\end{equation}
For positive definite $H_{AA}$, $\tfrac12x_F^{T}Sx_F$ is the energy minimized over $x_A$ at fixed $x_F$.

\section{Interlacing bounds and the adsorbate on a chain}

The symbols carried over are these. Of $N$ coordinates, $n$ are active ($A$) and $f=N-n$ are frozen ($F$), with the frozen masses multiplied by $\mu$. The mass-weighted Hessian $D(\mu)$ has blocks $D_{AA}$, $\mu^{-1/2}D_{AF}$ and $\mu^{-1}D_{FF}$ and ascending eigenvalues $\lambda_j(\mu)$, which are squared angular frequencies; $\lambda_j$ alone refers to the true masses. The partial Hessian has the ascending eigenvalues $\nu_k$ of $D_{AA}$. The min-max formulas \eqref{eq:cf} and the comparison rule \eqref{eq:weyl} hold for any symmetric matrix. For $\mu\to\infty$, $n$ eigenvalues tend to the $\nu_k$ and $f$ tend to zero.

In a real substrate the masses are finite, and the question is how far $\nu_k$ can be from a true eigenvalue. Freezing restricts the allowed displacements to vectors $y=(a,0)$, for which $y^{T}D(\mu)y=a^{T}D_{AA}a$. In the first formula of \eqref{eq:cf}, $\nu_k$ is a minimum over those $k$-dimensional subspaces that lie in $A$, while $\lambda_k(\mu)$ is the minimum over all of them. A minimum over a larger set cannot be higher, so $\lambda_k(\mu)\le\nu_k$. In the second formula, $\nu_k$ is a maximum over subspaces of dimension $n-k+1$ in $A$. The maximum over all subspaces of this dimension is at least as high, and it is the full eigenvalue whose number $j$ satisfies $N-j+1=n-k+1$, that is, $j=f+k$. Together,
\begin{equation}
\lambda_k(\mu)\le\nu_k\le\lambda_{f+k}(\mu),\qquad k=1,\dots,n .
\label{eq:cauchy}
\end{equation}
This is Cauchy's interlacing theorem. It has no condition on the sign of $H$. Counted from the bottom of the spectrum, freezing cannot lower an eigenvalue; counted from the top, it cannot raise one. Which of the two statements is useful depends on where the mode of interest stands in the full spectrum. If an adsorbate vibration has the same number, counted from the top, in the full and in the partial spectrum, then freezing the substrate lowers it or leaves it unchanged, although a constraint has been added. In the pair, the constraint removes the recoil, which contributed the term $k/M$ in \eqref{eq:pair}. If the substrate has a still higher mode, this order is not guaranteed, and freezing can raise the adsorbate vibration. Lying above all vibrations of the substrate is not sufficient either, because two adsorbate vibrations can change order. With one frozen coordinate, if the recoil lifts a lower adsorbate mode past the highest partial mode $\nu_n$, the latter becomes $\lambda_n$ in the full spectrum, and \eqref{eq:cauchy} gives $\lambda_n\le\nu_n$.

With many frozen atoms, $\lambda_k$ and $\lambda_{f+k}$ can be far apart, and \eqref{eq:cauchy} then says little about a single mode. At a minimum of the energy there is a sharper result. Let $H$ have no negative eigenvalue, so that it has a symmetric square root $H^{1/2}$. Put $C=H^{1/2}M(\mu)^{-1/2}$. Then $D(\mu)=C^{T}C$. The matrix $CC^{T}$ has the same eigenvalues: if $C^{T}Cy=\lambda y$ with $\lambda\ne0$, then $Cy\ne0$ and $CC^{T}(Cy)=\lambda Cy$. The map $y\mapsto Cy$ takes independent eigenvectors to independent ones, and $C^{T}$ does the same in the other direction, so multiplicities agree. Both matrices are $N\times N$, so the numbers of zeros agree too. In $CC^{T}$ the masses enter through their inverses, and the active and frozen atoms contribute separately:
\begin{equation}
CC^{T}=H^{1/2}M(\mu)^{-1}H^{1/2}=G_A+\frac{1}{\mu}G_F .
\label{eq:G}
\end{equation}
Here $G_A=C_AC_A^{T}$, where $C_A$ consists of the active columns of $H^{1/2}$ multiplied by $M_A^{-1/2}$. The product in the other order is $C_A^{T}C_A=M_A^{-1/2}H_{AA}M_A^{-1/2}=D_{AA}$. By the same argument about nonzero eigenvalues, $G_A$ has the eigenvalues $\nu_1,\dots,\nu_n$ and $f$ further zeros. Likewise $G_F$ has the eigenvalues of $D_{FF}$ and $n$ zeros. Let $\beta$ be the largest eigenvalue of $D_{FF}$. Then $0\le y^{T}G_Fy\le\beta$ for unit vectors, and \eqref{eq:weyl} applied to \eqref{eq:G} yields
\begin{align}
\nu_k\le\lambda_{f+k}(\mu)&\le\nu_k+\frac{\beta}{\mu},\qquad k=1,\dots,n, \label{eq:main}\\
0\le\lambda_j(\mu)&\le\frac{\beta}{\mu},\qquad\qquad\ j=1,\dots,f. \label{eq:mainsoft}
\end{align}
These inequalities hold for every $\mu>0$. They contain the infinite-mass limit, and at $\mu=1$ they bound the error of the partial analysis. The pair of atoms has $\beta=k/M$ and reaches the upper bound in \eqref{eq:main} with equality, so no smaller multiple of $\beta/\mu$ would do in general. Since $y^{T}G_Fy/\mu$ does not increase with $\mu$, \eqref{eq:weyl} also shows that no ordered eigenvalue rises when the frozen masses are made heavier.

The condition on $H$ is needed. For the energy $x_1x_2$ with unit masses, a saddle, $\nu_1=0$ and $\beta=0$, but the upper eigenvalue at $\mu=1$ is $1$. The interlacing \eqref{eq:cauchy} still holds there, with $-1\le0\le1$.

Consider now a model of an adsorbate at the end of a free chain, with motion along the line only. The adsorbate has an outer atom of 16 u and an inner atom of 12 u, joined by a spring of 1500 N/m. A contact spring of 200 N/m binds the inner atom to the first of eight chain atoms of 60 u, which are joined by springs of 50 N/m. These are round parameters and stand for no particular material. Here $N=10$, $n=2$ and $f=8$. The energy is a sum of squares, so $H$ has no negative eigenvalue. Eigenvalues are given in (N/m)/u. The wavenumber is $\sqrt{\lambda}/(2\pi c)$, with $c$ the speed of light, and an eigenvalue of 1 (N/m)/u corresponds to 130.28 cm$^{-1}$.

The inner atom feels both of its springs, so its diagonal force constant is $1500+200=1700$ N/m. Division by the masses gives
\begin{equation}
D_{AA}=\begin{pmatrix}1500/16&-1500/\sqrt{192}\\-1500/\sqrt{192}&1700/12\end{pmatrix}
=\begin{pmatrix}93.75&-108.25\\-108.25&141.67\end{pmatrix}.
\end{equation}
The rows of the unweighted $H_{AA}$ add to 0 for the outer atom and to 200 N/m for the inner one. The second number is the contact spring, as \eqref{eq:broken} requires. The mean of the diagonal elements of $D_{AA}$ is 117.71 and half their difference is 23.96, so
\begin{equation}
\nu_2=117.71+\sqrt{23.96^2+108.25^2}=228.58 .
\end{equation}
The determinant is $1500\cdot200/192=1562.5$, and hence $\nu_1=1562.5/228.58=6.836$. The wavenumbers are 340.6 and 1969.7 cm$^{-1}$. In the lower mode the first row of $D_{AA}u=\nu_1u$ gives $u_{\rm outer}/u_{\rm inner}=108.25/(93.75-6.84)=1.246$. The ratio of the Cartesian displacements is $1.246\sqrt{12/16}=1.08$: the adsorbate moves almost as a rigid body against the surface. The upper mode is its internal stretch.

The full calculation has its two highest modes at 418.7 and 1970.3 cm$^{-1}$, with the eight others between 0 and 232.9 cm$^{-1}$. Cauchy's theorem by itself places the partial results, in cm$^{-1}$, as
\begin{equation}
0\le340.6\le418.7,\qquad 44.0\le1969.7\le1970.3 .
\end{equation}
The lower ends belong to the translation and to the lowest chain vibration, and they are of no help. The largest eigenvalue of the frozen block is $\beta=4.444$, and \eqref{eq:main} at $\mu=1$ gives
\begin{align}
6.836\le\lambda_9&\le6.836+4.444=11.280, \\
228.58\le\lambda_{10}&\le228.581+4.444=233.025 .
\end{align}
In wavenumbers the intervals run from 340.6 to 437.6 and from 1969.7 to 1988.7 cm$^{-1}$. The true values $\lambda_9=10.328$ and $\lambda_{10}=228.73$ lie inside. The bound on $\lambda$ has the same width for both modes, but since the wavenumber goes as $\sqrt\lambda$, the interval is narrower for the stiffer mode.

A partial calculation does not supply $D_{FF}$, but any upper bound on $\beta$ will serve. If $x$ is an eigenvector of $M_F^{-1}H_{FF}$, which has the eigenvalues of $D_{FF}$, the row of its largest component shows that the eigenvalue is at most the sum of the absolute values in that row. For the contact atom this sum is $(250+50)/60=5$; for an atom inside the chain it is $200/60=3.3$, and for the last atom it is less. So $\beta\le5$, and $\lambda_9\le11.84$, or 448 cm$^{-1}$, from local force constants alone.

The chain structure localizes the partial eigenvalues further. Freeze the contact atom and nothing else. One coordinate is removed, and \eqref{eq:cauchy}, with one frozen coordinate, puts the nine resulting eigenvalues $\pi_k$ in the gaps of the full spectrum: $\lambda_k\le\pi_k\le\lambda_{k+1}$. Because springs join only neighbours, deleting the row and column of the contact atom leaves no coupling between the adsorbate and the other seven chain atoms. The $\pi_k$ are therefore $\nu_1$ and $\nu_2$ together with the eigenvalues $\rho$ of those seven atoms. For each spring $(x-x')^2\le2x^2+2x'^2$, and each atom has at most two springs, so $\rho\le4\cdot50/60=3.33$, which is below $\nu_1$. Hence $\nu_1=\pi_8$ and $\nu_2=\pi_9$, and
\begin{equation}
\lambda_8\le\nu_1\le\lambda_9\le\nu_2\le\lambda_{10} .
\end{equation}
In cm$^{-1}$ this reads $232.9\le340.6\le418.7\le1969.7\le1970.3$. The argument fails if the adsorbate also interacts with the second chain atom, because the adsorbate and the rest are then still coupled.

Relative to the full result, the partial analysis is too low by 78 cm$^{-1}$, or 19 percent, for the adsorbate--surface mode, and by 0.65 cm$^{-1}$, or 0.03 percent, for the internal stretch. The correction \eqref{eq:slope} shows where the difference comes from. The one nonzero element of $D_{AF}$ is $-200/\sqrt{12\cdot60}=-7.454$. In the lower mode $u_{\rm inner}^2=1/(1+1.246^2)=0.392$, and in the upper mode, which is orthogonal to it, $u_{\rm inner}^2=0.608$. The coefficients of $1/\mu$ are
\begin{equation}
\frac{7.454^2\cdot0.392}{6.836}=3.19,\qquad
\frac{7.454^2\cdot0.608}{228.58}=0.148 .
\end{equation}
The inner atom takes part in both modes to a similar degree. The large difference comes from the denominator: in a fast vibration a heavy neighbour has little time to respond. Relative to $\nu_k$ the coefficients are 0.47 and 0.0006. The first is no small correction at $\mu=1$, so the neglected orders need not be small there for the lower mode. In this example the leading order gives $6.836+3.186=10.02$ for $\lambda_9$, against the true 10.33.

The recoil tells the same story. In the full lower mode $\lambda_9M=10.328\cdot60=619.7$ N/m for the contact atom. If the motion of the next chain atom is neglected, the first form of \eqref{eq:recoil} gives the displacement of the contact atom relative to that of the inner atom as $-200/(619.7-250)=-0.54$; the full calculation gives $-0.55$. The contact atom moves against the adsorbate with half its amplitude, and the adsorbate holds only 64 percent of the squared norm of the mass-weighted mode vector. For the internal stretch this share is 99.9 percent.

When the eight chain masses are multiplied by $\mu=10$, the lower adsorbate mode falls from 418.7 to 348.6 cm$^{-1}$; at $\mu=100$ it is at 341.4, and at $\mu=10^4$ it agrees with the partial value 340.6 to the digits given. The leading order \eqref{eq:slope} predicts 348.5 and 341.4 cm$^{-1}$ for the first two. The recoil ratio at $\mu=10^4$ is $-200/(10^4\cdot60\cdot6.836)=-4.9\times10^{-5}$, as in the full calculation. Meanwhile the highest soft mode goes down from 232.9 to 73.8, 23.3 and 2.3 cm$^{-1}$.

The limit of these soft modes can be found in closed form. For any position of the heavy atoms, the adsorbate can follow the contact atom rigidly, with both of its springs unstretched, so the energy minimized over the adsorbate is that of the bare chain, and $S$ is the bare-chain Hessian. With $\theta=\pi j/8$, the displacements $x_l=\cos[\theta(l-\tfrac12)]$, $l=1,\dots,8$, obey $2x_l-x_{l-1}-x_{l+1}=2(1-\cos\theta)x_l$. They also satisfy $x_0=x_1$ and $x_9=x_8$, which makes the springs beyond the free ends exert no force. Since $2(1-\cos\theta)=4\sin^2(\theta/2)$,
\begin{equation}
\mu\lambda\to\frac{4\cdot50}{60}\sin^2\frac{\pi j}{16},\qquad j=0,\dots,7 .
\end{equation}
For $j=7$ this is 3.21, and at $\mu=10^4$ the wavenumber is $130.28\sqrt{3.21\times10^{-4}}=2.3$ cm$^{-1}$. The value $j=0$ is the translation.

The cure for the error at true masses is to enlarge the active region. Let one atom be added to the active set, and let $\nu'_k$ be the new partial eigenvalues. The old block is the new one with one coordinate removed, so \eqref{eq:cauchy} gives $\nu'_k\le\nu_k\le\nu'_{k+1}$. Counted from the top, no eigenvalue falls, and each climbs towards its full value without passing it. With the contact atom active, the two top modes are at 418.1 and 1970.3 cm$^{-1}$; with one more chain atom they are at 418.7 and 1970.3, which are the full values to these digits.

This fast convergence follows from the position of the mode above the vibrations of the chain. Inside the chain, try $x_{l+1}=-qx_l$ with $0<q<1$. The equation of motion $\lambda Mx_l=50(2x_l-x_{l-1}-x_{l+1})$ then requires
\begin{equation}
q+\frac1q=\frac{\lambda M}{50}-2=\frac{619.7}{50}-2=10.39 ,
\end{equation}
so $q=0.097$. Apart from a small reflection at the far end, each chain atom moves with a tenth of the amplitude of the one before. Such a solution exists only for $\lambda M>4\cdot50$ N/m, since $q+1/q>2$. An adsorbate mode whose frequency falls within the range of the chain vibrations has no decaying tail of this kind, and a small active region cannot be justified by this argument. The bounds \eqref{eq:cauchy} and \eqref{eq:main} remain valid in that case, but they then refer to numbered eigenvalues and do not tell which of them carries the adsorbate motion.

The numerical output lists the spectra, the bounds and the approach to infinite mass for this chain.

\section*{Computed values}
\begin{verbatim}
Masses outer, inner, chain: 16 12 60 u
Springs internal, contact, chain: 1500 200 50 N/m
Coordinates: total 10, active 2, frozen 8
Active Hessian row sums outer, inner: 0.00 200.00 N/m
Active block D_AA, (N/m)/u: 93.75 -108.25 -108.25 141.67
Coupling element D_AF inner-contact: -7.4536 (N/m)/u
Partial eigenvalues nu: 6.8357 228.5810 (N/m)/u
Full top eigenvalues: 10.3280 228.7315 (N/m)/u
Frozen-block maximum beta: 4.4444 (N/m)/u
Upper bounds nu+beta: 11.2801 233.0255 (N/m)/u
Full wavenumbers 1-5: 0.00 43.99 87.01 127.68 164.29 cm^-1
Full wavenumbers 6-10: 195.05 218.35 232.90 418.68 1970.33 cm^-1
Partial wavenumbers: 340.62 1969.68 cm^-1
Upper-bound wavenumbers: 437.55 1988.73 cm^-1
Partial minus full, top two: -78.06 -0.65 cm^-1
Relative error, top two: -18.65 -0.03 percent
Adsorbate weight in full top two: 0.6389 0.9993
Contact atom frozen, 1-5: 24.86 73.50 118.93 159.16 192.43 cm^-1
Contact atom frozen, 6-9: 217.29 232.66 340.62 1969.68 cm^-1
Leading slopes in 1/mu: 3.1856 0.1478 (N/m)/u
mu=1: highest soft, two adsorbate modes: 232.90 418.68 1970.33 cm^-1
  contact/inner displacement, lower mode: -5.482e-01
mu=10: highest soft, two adsorbate modes: 73.76 348.55 1969.74 cm^-1
  contact/inner displacement, lower mode: -4.945e-02
  leading-order adsorbate modes: 348.46 1969.74 cm^-1
mu=100: highest soft, two adsorbate modes: 23.33 341.41 1969.68 cm^-1
  contact/inner displacement, lower mode: -4.883e-03
  leading-order adsorbate modes: 341.41 1969.68 cm^-1
mu=10000: highest soft, two adsorbate modes: 2.33 340.62 1969.68 cm^-1
  contact/inner displacement, lower mode: -4.876e-05
  leading-order adsorbate modes: 340.62 1969.68 cm^-1
Active atoms 2: top two modes: 340.62 1969.68 cm^-1
Active atoms 3: top two modes: 418.09 1970.33 cm^-1
Active atoms 4: top two modes: 418.68 1970.33 cm^-1
Active atoms 5: top two modes: 418.68 1970.33 cm^-1
Active atoms 6: top two modes: 418.68 1970.33 cm^-1
Active atoms 10: top two modes: 418.68 1970.33 cm^-1
\end{verbatim}
